# Carrier-density threshold for stacking-fault expansion by well filling in 4H-SiC: verification in Python

```python
# Result under test: a stacking fault in an injected plasma (n = p = N) has
# effective energy gamma0 - G(N). G is the excess grand-potential gain:
#   G = min_w { P2(Fn-Ec+depth-w) + (2/e) int_0^w sqrt(2 eps dP(w')) dw' }
# P2: pressure of the 2D well gas; dP: excess pressure of bulk carriers;
# w: electrostatic rise of electron energy at the well.
# The fault expands without stress when G(N) > gamma0.
# Reduced energies eta and y are in units of kT. Internal units are SI.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_bvp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gamma

e, hbar, m0, kB = const.e, const.hbar, const.m_e, const.k
eps = 10.0 * const.epsilon_0
M1, M2, M3, MH = 0.6, 0.3, 0.3, 1.0      # M1, M2 lie in the fault plane
VALLEYS = 3
GAMMA0, DEPTH, TEMP = 0.015, 0.25 * e, 300.0
BURGERS = 0.18e-9
NODE, WEIGHT = np.polynomial.legendre.leggauss(160)
NODE_Y, WEIGHT_Y = np.polynomial.legendre.leggauss(60)


def fd(order, eta):
    """Normalized Fermi-Dirac integral, by quadrature with x = t*t."""
    eta = np.asarray(eta, dtype=float)
    top = np.sqrt(np.maximum(eta, 0.0) + 40.0)
    t = 0.5 * np.multiply.outer(top, NODE + 1.0)
    f = 2.0 * t**(2 * order + 1) * expit(eta[..., None] - t * t)
    return 0.5 * top * (f @ WEIGHT) / gamma(order + 1)


def scales(T):
    """kT, effective band densities, and 2D density of states times kT."""
    kt = kB * T
    unit = 2.0 * (m0 * kt / (2.0 * np.pi * hbar**2))**1.5
    nc = VALLEYS * unit * np.sqrt(M1 * M2 * M3)
    nv = unit * MH**1.5
    g2 = VALLEYS * np.sqrt(M1 * M2) * m0 * kt / (np.pi * hbar**2)
    return kt, nc, nv, g2


def inverse_density(ratio):
    return brentq(lambda x: np.log(fd(0.5, x)) - np.log(ratio),
                  -40.0, 100.0, xtol=1e-12)


def state(N, T=TEMP, depth=DEPTH):
    """Reduced solution of the charged well."""
    kt, nc, nv, g2 = scales(T)
    en, ep = inverse_density(N / nc), inverse_density(N / nv)
    a = en + depth / kt
    pressure0 = nc * fd(1.5, en) + nv * fd(1.5, ep)

    def screening(y):
        dp = nc * fd(1.5, en - y) + nv * fd(1.5, ep + y) - pressure0
        return 2.0 * np.sqrt(2.0 * eps * kt * np.maximum(dp, 0.0)) / e

    def imbalance(y):
        return g2 * np.logaddexp(0.0, a - y) - screening(y)

    y0 = brentq(imbalance, 0.0, max(a, 0.0) + 30.0, xtol=1e-11)
    yy = 0.5 * y0 * (NODE_Y + 1.0)
    plasma = 0.5 * y0 * np.dot(WEIGHT_Y, screening(yy))
    return dict(en=en, ep=ep, a=a, y0=y0,
                sigma=g2 * np.logaddexp(0.0, a - y0),
                neutral=kt * g2 * fd(1.0, a),
                gain=kt * (g2 * fd(1.0, a - y0) + plasma))


def thresholds(T=TEMP, depth=DEPTH, gamma0=GAMMA0):
    """Incomplete count, neutralized well, charged well."""
    kt, nc, nv, g2 = scales(T)
    eta_count = np.log(np.expm1(gamma0 / (depth * g2)))
    count = nc * fd(0.5, eta_count - depth / kt)
    a = brentq(lambda x: fd(1.0, x) - gamma0 / (kt * g2), -20.0, 60.0)
    neutral = nc * fd(0.5, a - depth / kt)
    log_n = brentq(lambda z: state(np.exp(z), T, depth)["gain"] - gamma0,
                   np.log(1e23), np.log(1e27), xtol=1e-9)
    return count, neutral, np.exp(log_n), a


def poisson_direct(N):
    """Solve Poisson's equation and sum free energies from the definition."""
    kt, nc, nv, g2 = scales(TEMP)
    r = state(N)
    en, ep, a = r["en"], r["ep"], r["a"]
    L = np.sqrt(eps * kt / (2.0 * e * e * N))

    def rhs(s, v):
        charge = nv * fd(0.5, ep + v[0]) - nc * fd(0.5, en - v[0])
        return np.vstack((v[1], charge / (2.0 * N)))

    def boundary(left, right):
        sigma = g2 * np.logaddexp(0.0, a - left[0])
        return np.array([left[1] + sigma / (4.0 * N * L), right[0]])

    s = 25.0 * np.linspace(0.0, 1.0, 200)**2
    guess = 4.0 * np.arctanh(np.tanh(r["y0"] / 4.0) * np.exp(-s))
    sol = solve_bvp(rhs, boundary, s,
                    np.vstack((guess, -2.0 * np.sinh(guess / 2.0))),
                    tol=1e-6, max_nodes=20000)
    assert sol.success, sol.message
    s = 25.0 * np.linspace(0.0, 1.0, 6001)**2
    y, slope = sol.sol(s)
    n, p = nc * fd(0.5, en - y), nv * fd(0.5, ep + y)
    helm_n = kt * (n * (en - y) - nc * fd(1.5, en - y))
    helm_p = kt * (p * (ep + y) - nv * fd(1.5, ep + y))
    field = 0.5 * eps * (kt * slope / (e * L))**2
    bulk = -kt * (nc * fd(1.5, en) + nv * fd(1.5, ep))
    omega = helm_n + helm_p - kt * (n * en + p * ep) + field - bulk
    eta2 = a - y[0]
    sigma = g2 * np.logaddexp(0.0, eta2)
    helm_2d = kt * (sigma * eta2 - g2 * fd(1.0, eta2))
    total = 2.0 * L * simpson(omega, x=s) + helm_2d - sigma * kt * a
    holes = 2.0 * L * simpson(p - N, x=s)
    electrons = sigma + 2.0 * L * simpson(n - N, x=s)
    return -total, holes, electrons, y[0]


kt, nc, nv, g2 = scales(TEMP)
n_count, n_neutral, n_charged, a_neutral = thresholds()

# Subband pressure from an explicit sum over plane waves in a square box.
box = 100e-9
k = 2.0 * np.pi * np.arange(-100, 101) / box
energy = hbar**2 * (k[:, None]**2 / M1 + k[None, :]**2 / M2) / (2.0 * m0)


def plane_wave_pressure(eta):
    logs = np.logaddexp(0.0, eta - energy / kt)
    return 2.0 * VALLEYS * kt * np.sum(logs) / box**2


for eta in (-1.0, 2.0, 7.0):
    assert np.isclose(plane_wave_pressure(eta), kt * g2 * fd(1.0, eta),
                      rtol=1e-6)

# Closed neutral threshold against the root of the explicit sum.
a_sum = brentq(lambda x: plane_wave_pressure(x) - GAMMA0, 0.0, 20.0)
a_closed = np.sqrt(2.0 * GAMMA0 / (g2 * kt) - np.pi**2 / 3.0)
n_closed = nc * np.exp(a_closed - DEPTH / kt)
assert abs(a_closed - a_sum) < 1e-3
# The remaining difference is the weak degeneracy of bulk electrons.
assert abs(n_closed / (nc * fd(0.5, a_sum - DEPTH / kt)) - 1.0) < 0.05

# Closed crystal: minimize Helmholtz energy at fixed electron number.
thickness = 1e-3


def bulk_helmholtz(n):
    eta = inverse_density(n / nc)
    return kt * (n * eta - nc * fd(1.5, eta))


bulk_before = bulk_helmholtz(n_neutral)


def closed_change(sigma):
    eta = np.log(np.expm1(sigma / g2))
    well = kt * (sigma * eta - g2 * fd(1.0, eta)) - sigma * DEPTH
    after = bulk_helmholtz(n_neutral - sigma / thickness)
    return well + thickness * (after - bulk_before)


closed = minimize_scalar(closed_change, bounds=(0.1 * g2, 20.0 * g2),
                         method="bounded", options={"xatol": 1e-6 * g2})
# Tolerance covers the small depletion of the finite reservoir.
assert np.isclose(-closed.fun, GAMMA0, rtol=1e-3)

# Charged well: direct free energy and Gibbs relation at two densities.
direct = {}
for density in (1e23, n_charged):
    r = state(density)
    gain, holes, electrons, y0 = poisson_direct(density)
    direct[density] = gain
    assert np.isclose(gain, r["gain"], rtol=1e-3)
    assert np.isclose(y0, r["y0"], rtol=1e-3)
    assert np.isclose(holes, electrons, rtol=1e-3)
    lo, hi = state(density * 0.999), state(density * 1.001)
    split = kt * (hi["en"] + hi["ep"] - lo["en"] - lo["ep"])
    assert np.isclose((hi["gain"] - lo["gain"]) / split, holes, rtol=2e-3)
    assert gain < r["neutral"]

# Dilute closed form against full Fermi statistics.
N = 1e21
L = np.sqrt(eps * kt / (2.0 * e * e * N))
a = np.log(N / nc) + DEPTH / kt
y_dilute = brentq(lambda y: 8.0 * N * L * np.sinh(y / 2.0)
                  - g2 * np.logaddexp(0.0, a - y), 0.0, 30.0)
g_dilute = kt * (g2 * fd(1.0, a - y_dilute)
                 + 16.0 * N * L * (np.cosh(y_dilute / 2.0) - 1.0))
g_full = state(N)["gain"]
assert np.isclose(g_dilute, g_full, rtol=0.01)

print(f"Fault energy: {GAMMA0*1e3:.1f} mJ/m^2")
print(f"Well depth: {DEPTH/e:.3f} eV")
print(f"Temperature: {TEMP:.0f} K; kT: {kt/e:.5f} eV")
print(f"Relative permittivity: {eps/const.epsilon_0:.1f}")
print(f"Electron masses: {M1}, {M2}, {M3} m0; valleys: {VALLEYS}")
print(f"Hole density-of-states mass: {MH:.1f} m0")
print(f"Partial Burgers vector: {BURGERS*1e9:.2f} nm")
print(f"Nc: {nc*1e-6:.3e} cm^-3; Nv: {nv*1e-6:.3e} cm^-3")
print(f"2D density of states g: {g2/kt*e*1e-4:.3e} eV^-1 cm^-2")
print(f"g*(kT)^2: {g2*kt*1e3:.4f} mJ/m^2")
print("THRESHOLDS at zero stress")
print(f"Incomplete count sigma*depth, neutral well: {n_count*1e-6:.3e} cm^-3")
print(f"Neutralized well, closed form: {n_closed*1e-6:.3e} cm^-3")
print(f"Neutralized well, full: {n_neutral*1e-6:.3e} cm^-3")
print(f"Charged well: {n_charged*1e-6:.3e} cm^-3")
print(f"Charged well threshold: {n_charged:.3e} m^-3")
r = state(n_count)
print(f"Ideal-gas neutral gain at count threshold: {r['neutral']*1e3:.3f} mJ/m^2")
print("BUDGET at neutralized threshold")
sigma = g2 * np.logaddexp(0.0, a_neutral)
en = a_neutral - DEPTH / kt
f2 = kt * (sigma * a_neutral - g2 * fd(1.0, a_neutral))
print(f"Reduced well filling eta: {a_neutral:.4f} (closed {a_closed:.4f})")
print(f"Sheet density: {sigma*1e-4:.3e} cm^-2")
print(f"sigma*depth: {sigma*DEPTH*1e3:.3f} mJ/m^2")
print(f"Reservoir cost sigma*(Ec-Fn): {-sigma*en*kt*1e3:.3f} mJ/m^2")
print(f"2D gas Helmholtz energy: {f2*1e3:.3f} mJ/m^2")
print(f"Net gain: {(sigma*(DEPTH+en*kt)-f2)*1e3:.3f} mJ/m^2")
print(f"Closed 1 mm crystal gain: {-closed.fun*1e3:.4f} mJ/m^2")
print("GAIN: N cm^-3 | neutral, charged mJ/m^2 | sigma cm^-2 | w eV")
for density in (1e22, 1e23, 1e24, 1e25, n_charged):
    r = state(density)
    print(f"{density*1e-6:.2e} | {r['neutral']*1e3:.3f}, "
          f"{r['gain']*1e3:.4f} | {r['sigma']*1e-4:.3e} | "
          f"{r['y0']*kt/e:.4f}")
r = state(1e23)
print(f"Direct Poisson gain at 1e17 cm^-3: {direct[1e23]*1e3:.4f} mJ/m^2")
print(f"Direct gain at threshold: {direct[n_charged]*1e3:.4f} mJ/m^2")
stress = (GAMMA0 - r["gain"]) / BURGERS
print(f"Stress still needed at 1e17 cm^-3: {stress*1e-6:.1f} MPa")
r = state(n_charged)
print(f"Fn-Ec in bulk at charged threshold: {r['en']*kt/e:.4f} eV")
print(f"Ev-Fp in bulk at charged threshold: {r['ep']*kt/e:.4f} eV")
print(f"Dilute gain at 1e15 cm^-3: {g_dilute*1e3:.5f} mJ/m^2")
print(f"Full gain at 1e15 cm^-3: {g_full*1e3:.5f} mJ/m^2")
print("SENSITIVITY: thresholds count, neutral, charged in cm^-3")
for T, depth_ev, fault in ((500.0, 0.25, 0.015), (300.0, 0.30, 0.015),
                           (300.0, 0.25, 0.010)):
    c, neutral, charged, _ = thresholds(T, depth_ev * e, fault)
    print(f"T={T:.0f} K, depth={depth_ev:.2f} eV, "
          f"gamma0={fault*1e3:.0f} mJ/m^2:")
    print(f"  {c*1e-6:.3e}, {neutral*1e-6:.3e}, {charged*1e-6:.3e}")
print("verified")
```

Printed output:

```
Fault energy: 15.0 mJ/m^2
Well depth: 0.250 eV
Temperature: 300 K; kT: 0.02585 eV
Relative permittivity: 10.0
Electron masses: 0.6, 0.3, 0.3 m0; valleys: 3
Hole density-of-states mass: 1.0 m0
Partial Burgers vector: 0.18 nm
Nc: 1.749e+19 cm^-3; Nv: 2.509e+19 cm^-3
2D density of states g: 5.317e+14 eV^-1 cm^-2
g*(kT)^2: 0.5693 mJ/m^2
THRESHOLDS at zero stress
Incomplete count sigma*depth, neutral well: 1.573e+16 cm^-3
Neutralized well, closed form: 1.246e+18 cm^-3
Neutralized well, full: 1.216e+18 cm^-3
Charged well: 7.238e+19 cm^-3
Charged well threshold: 7.238e+25 m^-3
Ideal-gas neutral gain at count threshold: 2.906 mJ/m^2
BUDGET at neutralized threshold
Reduced well filling eta: 7.0290 (closed 7.0289)
Sheet density: 9.663e+13 cm^-2
sigma*depth: 38.703 mJ/m^2
Reservoir cost sigma*(Ec-Fn): 10.572 mJ/m^2
2D gas Helmholtz energy: 13.132 mJ/m^2
Net gain: 15.000 mJ/m^2
Closed 1 mm crystal gain: 14.9984 mJ/m^2
GAIN: N cm^-3 | neutral, charged mJ/m^2 | sigma cm^-2 | w eV
1.00e+16 | 2.258, 0.1218 | 1.100e+12 | 0.1212
1.00e+17 | 6.715, 0.5663 | 4.705e+12 | 0.1397
1.00e+18 | 14.210, 2.1997 | 1.473e+13 | 0.1597
1.00e+19 | 25.618, 6.3701 | 3.141e+13 | 0.1844
7.24e+19 | 45.257, 15.0000 | 5.497e+13 | 0.2197
Direct Poisson gain at 1e17 cm^-3: 0.5663 mJ/m^2
Direct gain at threshold: 15.0000 mJ/m^2
Stress still needed at 1e17 cm^-3: 80.2 MPa
Fn-Ec in bulk at charged threshold: 0.0726 eV
Ev-Fp in bulk at charged threshold: 0.0528 eV
Dilute gain at 1e15 cm^-3: 0.02485 mJ/m^2
Full gain at 1e15 cm^-3: 0.02485 mJ/m^2
SENSITIVITY: thresholds count, neutral, charged in cm^-3
T=500 K, depth=0.25 eV, gamma0=15 mJ/m^2:
  4.673e+17, 5.681e+18, 7.697e+19
T=300 K, depth=0.30 eV, gamma0=15 mJ/m^2:
  1.386e+15, 1.796e+17, 3.722e+19
T=300 K, depth=0.25 eV, gamma0=10 mJ/m^2:
  5.686e+15, 3.099e+17, 2.954e+19
verified
```
